# Second-Order Central Differences Can Still Give Oscillating Carrier Densities

## Definitions and conventions

Electrons move along $x$ through a film occupying $0\le x\le L$. The algebra uses atomic units, and $T$ denotes the thermal energy, with Boltzmann's constant absorbed. The electron potential energy is $U(x)$, so the force is $f=-dU/dx$. For now $f$ is uniform and positive: it pushes electrons to the right.

The electron density is $n(x)$ and the diffusion coefficient $D$ is constant. The carriers are nondegenerate, so the Einstein relation makes the drift velocity $Df/T$. With $a=f/T$, the particle flux, positive to the right, is

$$
F=D\left(an-\frac{dn}{dx}\right).
$$

The electric current has the opposite sign, because the electron charge is negative. The state is steady, with no generation, recombination or exchange with traps, so $F$ does not depend on $x$. The potential is held fixed, and the contacts impose positive densities $n(0)=n_L$ and $n(L)=n_R$. I write $\Delta=n_R-n_L$.

The mesh has $N\ge 2$ equal cells of width $h=L/N$, with nodes $x_j=jh$. The cell Peclet number is

$$
P=ah=\frac{fh}{T},
$$

the potential-energy drop across one cell divided by the thermal energy.

## The belief and its appeal

The belief is this: central differences are second-order accurate, so a central drift-diffusion calculation is reliable, and a coarse mesh costs some accuracy but nothing worse.

Its premise is sound. In the cell between nodes $j$ and $j+1$, the central scheme averages the density for drift and takes a difference for diffusion:

$$
F_{j+1/2}=D\left[a\,\frac{n_j+n_{j+1}}2-\frac{n_{j+1}-n_j}{h}\right].
$$

Taylor expansion about the cell midpoint gives

$$
\frac{n_j+n_{j+1}}2=n+\frac{h^2}{8}n''+\cdots,\qquad
\frac{n_{j+1}-n_j}{h}=n'+\frac{h^2}{24}n'''+\cdots.
$$

The leading flux error is therefore $Dh^2(an''/8-n'''/24)$, which is indeed of second order in $h$.

The weakness lies in the derivatives. Where drift and diffusion balance, $n$ varies as $e^{ax}$, so that $n''=a^2n$ and $n'''=a^3n$. The leading error becomes

$$
Da\,n\,(ah)^2\left(\frac18-\frac1{24}\right)=Da\,n\,\frac{P^2}{12}.
$$

Relative to the local drift flux, the error is $P^2/12$. The expansion is thus one in $P$, and "small $h$" means small compared with $1/a=T/f$, the distance over which the potential energy changes by $T$. At $P=4$ the supposedly small correction is $16/12$, larger than the drift flux itself. The order of the scheme describes the limit $P\to0$; what happens on a coarse mesh must be found by solving the discrete equations.

## What the differential equation gives

Constant flux means $n'-an=-F/D$. A constant particular solution is $F/(Da)$, and the homogeneous solution is proportional to $e^{ax}$. Hence $n=F/(Da)+Ce^{ax}$. Subtracting the two contact conditions gives $C=\Delta/(e^{aL}-1)$, and therefore

$$
n(x)=n_L+\Delta\,\frac{e^{ax}-1}{e^{aL}-1},\qquad
F=Da\left[n_L-\frac{\Delta}{e^{aL}-1}\right].
$$

This density is monotone and lies between the contact values. When $aL\gg1$, its departure from $n_L$ is a small fraction of $\Delta$ through most of the film, and nearly all of the change to $n_R$ falls within a few lengths $1/a$ of the right contact: about 63 percent of it within $1/a$, and 95 percent within $3/a$. Drift carries the left contact's density downstream, while the contribution of the right contact, spread by diffusion, decays exponentially upstream over the distance $1/a$.

## What the central scheme gives

Collecting the coefficients of the two densities, with $ah=P$, turns the central flux into

$$
F_{j+1/2}=\frac Dh\left[\left(1+\frac P2\right)n_j-\left(1-\frac P2\right)n_{j+1}\right].
$$

In a steady state the fluxes on the two sides of an interior node are equal:

$$
\left(1+\frac P2\right)n_j-\left(1-\frac P2\right)n_{j+1}
=\left(1+\frac P2\right)n_{j-1}-\left(1-\frac P2\right)n_j.
$$

Moving the terms with factor $1+P/2$ to one side and those with $1-P/2$ to the other gives

$$
\left(1-\frac P2\right)(n_{j+1}-n_j)
=\left(1+\frac P2\right)(n_j-n_{j-1}).
$$

For $P\ne2$, each density step is therefore the previous one multiplied by

$$
r=\frac{2+P}{2-P}.
$$

The differential equation would multiply it by $e^P$, which is positive. The central factor is positive for $P<2$ and negative for $P>2$.

Let the first step be $d$. Summing the geometric series gives $n_j=n_L+d(r^j-1)/(r-1)$. The right contact requires $d=\Delta(r-1)/(r^N-1)$, so

$$
n_j=n_L+\Delta\,\frac{r^j-1}{r^N-1}.
$$

No denominator vanishes, because $|r|>1$ for every finite $P>0$ other than 2.

If $\Delta\ne0$, the first step is nonzero and so are all the others. For $P<2$ they share one sign and the density is monotone. For $P>2$ they alternate: the density rises, falls and rises again from node to node. This is the exact solution of the discrete equations, so neither a better linear solver nor more digits will remove it.

At $P=2$ the left side of the step equation vanishes. Every step before the last cell must be zero, all interior nodes equal $n_L$, and the whole change falls in the last cell.

The coefficients show what has gone wrong physically. Raising the density at the right end of a cell should oppose flow to the right, since it strengthens back-diffusion. In the central flux, $n_{j+1}$ enters with coefficient $-(1-P/2)$. For $P>2$ this is positive, so a fuller destination draws in more electrons. The averaged drift term has overwhelmed the diffusion term.

A large $P$ does not by itself produce oscillations. If $n_L=n_R$, then $\Delta=0$ and the central density is flat and correct at any finite $P$. A coarse mesh does harm when there is a layer to resolve.

## When oscillation becomes negative density

An oscillating density need not be negative. Take $P>2$ and $n_R>n_L$, and look at the last interior node:

$$
n_{N-1}=n_L+\Delta q,\qquad q=\frac{r^{N-1}-1}{r^N-1}.
$$

Since $r<-1$, an odd power minus one is negative and a positive even power minus one is positive. One of $N-1$ and $N$ is odd and the other even, so $q<0$. Among the nodes lying below $n_L$, this one lies lowest, because the magnitude of $r^j-1$ grows with $j$ at fixed parity. A negative density therefore appears precisely when $\Delta|q|>n_L$, that is, when

$$
\frac{n_R}{n_L}>1+\frac1{|q|}.
$$

When $|r|^N\gg1$ and $|r|^{N-1}\gg1$, $q$ approaches $1/r$ and the threshold approaches $1+|r|$.

If instead $n_R<n_L$, the weight $(r^j-1)/(r^N-1)$ never exceeds 1, so $n_j\ge n_R>0$. The density still oscillates and overshoots $n_L$ at some nodes, but it stays positive. Checking for negative values alone would miss this failure.

The limit of very large $P$ at fixed $N$ depends on whether $N$ is even or odd. There $r\approx-(1+4/P)$. For even $N$, $r^N-1\approx4N/P$, while $r^j-1\approx-2$ at odd $j$, so

$$
n_j-n_L\approx-\frac{P\Delta}{2N}\qquad(j\text{ odd}),
$$

up to a term of order $\Delta$; this holds for $P\gg N$ and grows without bound. For odd $N$, $r^N-1\to-2$, and the density tends to a sawtooth: $n_L$ at even nodes and $n_R$ at odd ones. When $P\gg N$, adding a single cell can thus change the size of the error greatly.

## A number for the refutation

Consider a model film with round parameters: length 400 Å, energy drop 1 eV and thermal energy 0.025 eV. The force is $1/400=0.0025$ eV/Å. The contact densities are $10^{-8}$ Å$^{-3}$ on the left and $10^{-6}$ Å$^{-3}$ on the right. These values test the numerical scheme and do not describe a real film. The field is $2.5\times10^5$ V/cm, at which carriers in common semiconductors are hot and their drift velocity saturates, so a constant $D$ with the Einstein relation no longer holds. The layer length $T/f=10$ Å is also shorter than typical mean free paths, too short for a drift-diffusion description. The right-contact density, $10^{18}$ cm$^{-3}$, is nondegenerate in silicon but exceeds the conduction-band effective density of states of GaAs, about $4\times10^{17}$ cm$^{-3}$.

Ten cells have width 40 Å, so

$$
P=\frac{0.0025\times40}{0.025}=4,\qquad r=\frac{2+4}{2-4}=-3.
$$

The correct factor is $e^4\approx54.6$. In units of $10^{-8}$ Å$^{-3}$, the densities near the right contact are:

| Node | Central | Continuum |
|---:|---:|---:|
| 6 | 2.22 | 1.00 |
| 7 | −2.67 | 1.00 |
| 8 | 12.00 | 1.03 |
| 9 | −32.00 | 2.81 |
| 10 | 100.00 | 100.00 |

At node 9 the formula reads, in the same units,

$$
n_9=1+99\,\frac{(-3)^9-1}{(-3)^{10}-1}
=1-99\times\frac{19684}{59048}\approx-32.0.
$$

The scheme thus returns a negative density 32 times larger in magnitude than the left contact density. The threshold for negativity is a contact ratio of about 4.00, and here the ratio is 100. A quasi-Fermi energy containing $T\ln n$ has no real value at such a node.

The critical cell width follows from $P=2$:

$$
h_c=\frac{2T}{f}=\frac{2\times0.025}{0.0025}=20\ \text{Å},
$$

or 37.8 bohr. At this width the energy drop per cell is twice the thermal energy. The test on either side of it finds alternating steps with 19 cells and monotone ones with 21.

## A plausible current is no safeguard

The discrete solution has the form $n_j=A+Cr^j$, with $C=\Delta/(r^N-1)$ and $A=n_L-C$. Inserting the second part into the central flux gives

$$
\frac{D}{h}Cr^j\left[\left(1+\frac P2\right)-\left(1-\frac P2\right)r\right]=0,
$$

because $r$ is the ratio of the two brackets. The oscillating part carries no flux. The constant part carries $(D/h)PA=DaA$, so

$$
F=Da\left[n_L-\frac{\Delta}{r^N-1}\right].
$$

In the ten-cell film, $F/(Dan_L)=1-99/59048\approx0.998$, whereas the continuum value is 1 to the digits printed. The current is wrong by less than 0.2 percent while the density is negative at two of the nodes listed. A good terminal current therefore does not certify the carrier profile.

In other circumstances the current fails too. Take a film of four cells, 160 Å long, with the same force and an energy drop of 0.4 eV. Again $P=4$ and $r=-3$. Let the contacts be in equilibrium, $n_R=n_Le^{16}$, so that the true flux is zero. Since $n_L$ is about $1.1\times10^{-7}n_R$, it can be dropped beside $n_R$, and

$$
\frac{F}{Dan_R}\approx-\frac1{(-3)^4-1}=-\frac1{80}=-0.0125.
$$

The scheme predicts a particle flux to the left in a system at equilibrium. It is 1.25 percent of the drift flux at the dense contact, but about $10^5$ times the drift flux at the dilute one. The interior densities, relative to $n_R$, are $-0.05$, $0.10$ and $-0.35$, where the Boltzmann distribution is positive and increasing.

## What second order does promise

As the mesh is refined, the central scheme does converge. For $P<2$,

$$
\ln r=\ln\left(1+\frac P2\right)-\ln\left(1-\frac P2\right)
=P+\frac{P^3}{12}+\cdots.
$$

In a long film, with $aL\gg1$, let $y=a(L-x)$ be the scaled distance from the right contact. The node lies $y/P$ cells from that contact. The continuum excess over $n_L$ is $\Delta e^{-y}$, and the central one is

$$
\Delta\,r^{-y/P}
\approx\Delta\,e^{-y-yP^2/12}
\approx\Delta\,e^{-y}\left(1-\frac{yP^2}{12}\right).
$$

The error has magnitude $|\Delta|P^2ye^{-y}/12$. Since $ye^{-y}$ is greatest at $y=1$, the largest error is, to leading order,

$$
\frac{|\Delta|P^2}{12e}.
$$

For the 400 Å film, the largest nodal errors relative to $\Delta$ are:

| Cells | $P$ | Error$/\Delta$ |
|---:|---:|---:|
| 10 | 4.0 | 0.352 |
| 25 | 1.6 | 0.091 |
| 50 | 0.8 | 0.021 |
| 100 | 0.4 | 0.0049 |
| 400 | 0.1 | 0.00031 |

On the finest mesh the leading law agrees with the computed error to within the asserted one percent, and the observed order is 2.00. Scaling that error back to $P=4$ by the factor $40^2$ would give 0.49, against the 0.35 found. The expansion in $P$ does not hold there, so the rough agreement in size is accidental.

The row with 25 cells guards against the opposite mistake. There $P<2$, and the density is positive and monotone. But $r=3.6/0.4=9$, so the excess density one cell from the right contact is $\Delta/9\approx0.11\Delta$, while the true value is $e^{-1.6}\Delta\approx0.20\Delta$. Nearly half of the local excess is missing. The condition $P<2$ protects the shape of the solution; accuracy in the layer, measured against $\Delta$, demands $P^2/12\ll1$. This does not suffice for dilute densities or small currents, because the relative error $yP^2/12$ grows with distance from the dense contact. For contacts in equilibrium, $r^N\approx e^{aL+aLP^2/12}$ gives a false flux $F/(Dan_L)\approx1-e^{-aLP^2/12}$, about 0.3 for $aL=16$ and $P=0.5$. There the condition is $aL\,P^2/12\ll1$.

## Nonuniform force

Real device potentials are curved. Let the force be constant within each cell but vary between cells, in size and sign, and let $P_j$ belong to the cell from node $j$ to $j+1$. The common flux obeys

$$
\left(1+\frac{P_j}{2}\right)n_j-\left(1-\frac{P_j}{2}\right)n_{j+1}=\frac{hF}{D}.
$$

Suppose $|P_j|<2$ in every cell. Then $r_j=(2+P_j)/(2-P_j)$ is positive, and so are the products $R_0=1$, $R_{j+1}=r_jR_j$. Solving for $n_{j+1}$ and dividing by $R_{j+1}$ gives

$$
\frac{n_{j+1}}{R_{j+1}}=\frac{n_j}{R_j}
-\frac{hF}{D}\,\frac{1}{(1-P_j/2)R_{j+1}}.
$$

The factor multiplying $-F$ is positive in every cell, so the quotient $n_j/R_j$ moves in one direction along the film, or stays constant if $F=0$. It starts at $n_L>0$ and ends at $n_R/R_N>0$. All its values lie between these two, and every $n_j$ is positive.

The density itself need not be monotone here, since a potential well or barrier can give it a genuine maximum or minimum. The condition is sufficient for positivity but not necessary, as the flat solution at $P=4$ shows.

In 60 tests with random forces and contact densities on twelve cells, no central solution with $|P_j|<1.98$ was negative anywhere. With $P_j$ drawn between $-8$ and $8$, all 60 had a negative density somewhere. That count belongs to this sample and is not a law.

## A flux that respects the exponential

The cure is to solve the differential equation inside each cell instead of approximating the density there by a straight line. Apply the continuum flux formula to one cell, with end densities $n_j$ and $n_{j+1}$ and length $h$:

$$
F=Da\left[n_j-\frac{n_{j+1}-n_j}{e^P-1}\right]
=\frac Dh\left[\frac{Pe^P}{e^P-1}n_j-\frac{P}{e^P-1}n_{j+1}\right].
$$

With the Bernoulli function $B(z)=z/(e^z-1)$ and $B(0)=1$, the first coefficient is $B(-P)$, and

$$
F=\frac Dh\left[B(-P)n_j-B(P)n_{j+1}\right].
$$

This is the Scharfetter–Gummel flux. Both coefficients are positive for either sign of $P$, and their ratio is $e^P$. The positivity argument above then applies with $r_j=e^{P_j}$ and with $B(P_j)$ in place of $1-P_j/2$, without any limit on $P_j$. For a uniform force the nodal densities are those of the continuum solution. At node 9 of the ten-cell film the scheme gives $2.81\times10^{-8}$ Å$^{-3}$, as it should.

Its relation to the central scheme follows from the identity

$$
B(\pm P)=\frac P2\left(\coth\frac P2\mp1\right),
$$

which turns the flux into

$$
F=D\left[a\,\frac{n_j+n_{j+1}}2
-\kappa\,\frac{n_{j+1}-n_j}{h}\right],
\qquad \kappa=\frac P2\coth\frac P2.
$$

It is the central flux with the diffusion term multiplied by $\kappa$. The ratio of drift to diffusion is now governed by $P/\kappa=2\tanh(P/2)$, which is below 2 for every finite $P>0$. At $P=4$, $\kappa\approx2.07$ and the effective Peclet number is 1.93.

For small $P$, $\kappa\approx1+P^2/12$. In the layer this adds a flux $-DanP^2/12$, which cancels the leading central error found at the start. The extra diffusion is thus a correction to the discrete flux, not a change in the physical diffusion coefficient.

This nodal exactness belongs to the model stated. A force varying inside a cell, recombination, or a density-dependent $D$ invalidates the one-cell solution used here. If the carriers become degenerate, the ratio of drift to diffusion also depends on the density, and the cell flux must be derived anew. The numerical output below lists the densities for both films, from node 4 onward in the ten-cell film.

## Computed values

```
film length: 400 angstrom; energy drop: 1.0 eV
thermal energy: 0.025 eV; force: 0.0025 eV/angstrom
contact densities: 1.0e-08, 1.0e-06 angstrom^-3
cells: 10; cell width: 40.0 angstrom
cell Peclet number: 4.000 (dimensionless)
growth per cell, central: -3.0000; continuum: 54.5982
critical cell width: 20.00 angstrom = 37.79 bohr
densities in 1e-8 angstrom^-3: node, central, SG, continuum
   4     1.1341     1.0000     1.0000
   5     0.5909     1.0000     1.0000
   6     2.2206     1.0000     1.0000
   7    -2.6684     1.0006     1.0006
   8    11.9985     1.0332     1.0332
   9   -32.0022     2.8132     2.8132
  10   100.0000   100.0000   100.0000
flux / left drift flux: central 0.99832, SG 1.00000
contact ratio n_R/n_L in example: 100.0
contact ratio for negative density: 3.9998
SG diffusion factor: 2.0746; effective Peclet: 1.9281
refinement: cells, Peclet, max error / contact density difference
   10   4.000 0.351672
   25   1.600 0.090785
   50   0.800 0.020758
  100   0.400 0.004898
  200   0.200 0.001232
  400   0.100 0.000307
observed order, last two meshes: 2.0047
leading error law on finest mesh: 0.000307
equilibrium film: 4 cells, 160 angstrom, drop 0.4 eV, Peclet 4.00
equilibrium left density: 1.1254e-13 angstrom^-3
equilibrium density / right density: node, central, SG
  0    0.00000 1.1254e-07
  1   -0.05000 6.1442e-06
  2    0.10000 3.3546e-04
  3   -0.35000 1.8316e-02
  4    1.00000 1.0000e+00
equilibrium false flux / right drift flux: -0.01250
random-force trials: 60, cells in each: 12
negative central cases, |P| < 1.98: 0
negative central cases, |P| < 8.0: 60
negative SG cases, |P| < 8.0: 0
```
